# Why Rounded Corners Barely Shift a Nanosheet's Ground Energy: verification in Python

```python
"""Ground energy of a hard-wall rectangle a x b whose four corners are rounded.

Result under test, for fillet radius r much smaller than a and b:
    shift = hbar^2/(2m) * 4 pi^5 beta r^4 / (a b)^3
beta : far response of one rounded corner, a pure number from a conformal map
k^2  : eigenvalue of minus the Laplacian, energy = hbar^2 k^2/(2m)
The independent road is a high-order finite-element solution of the full
rounded shape. Lengths are in nm and energies in eV unless printed otherwise.
"""
import numpy as np
import mpmath as mp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import lu_factor, lu_solve, eigh
from scipy.optimize import brentq
from scipy.special import gamma, jn_zeros


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- finite elements on one quarter of the rounded rectangle ----------
def breakpoints(radius, half):
    edges = [0.0, radius]
    while edges[-1] * 3.5 < half:
        edges.append(edges[-1] * 3.0)
    if half > edges[-1] * (1 + 1e-9):
        edges.append(half)
    return edges


def rounded_k2(a, b, radius, degree=12, inv_mx=1.0, inv_my=1.0):
    """Lowest eigenvalue of -(inv_mx d2/dx2 + inv_my d2/dy2), exact arc shape."""
    p = degree
    inner = np.sort(leg.Legendre.basis(p).deriv().roots().real)
    nodes = np.concatenate(([-1.0], inner, [1.0]))
    g, w = leg.leggauss(p + 3)
    inverse = np.linalg.inv(leg.legvander(nodes, p))
    L = leg.legvander(g, p) @ inverse
    D = leg.legval(g, leg.legder(np.eye(p + 1))).T @ inverse
    B, Bs, Bt = np.kron(L, L), np.kron(D, L), np.kron(L, D)
    weights = np.outer(w, w).ravel()
    S, T = [q.ravel() for q in np.meshgrid(g, g, indexing="ij")]
    xs, ys = breakpoints(radius, a / 2), breakpoints(radius, b / 2)
    nx, ny = p * (len(xs) - 1) + 1, p * (len(ys) - 1) + 1
    K = np.zeros((nx * ny, nx * ny))
    M = np.zeros_like(K)
    I, J = [q.ravel() for q in np.meshgrid(range(p + 1), range(p + 1),
                                         indexing="ij")]
    for cx in range(len(xs) - 1):
        for cy in range(len(ys) - 1):
            if cx == 0 and cy == 0:
                # quarter disc in polar coordinates about the fillet centre
                rho = radius * (1 + S) / 2
                phi = np.pi + np.pi * (1 + T) / 4
                d_rho = Bs * 2 / radius
                d_phi = Bt * (4 / np.pi) / rho[:, None]
                c, s = np.cos(phi)[:, None], np.sin(phi)[:, None]
                gx, gy = c * d_rho - s * d_phi, s * d_rho + c * d_phi
                W = weights * rho * radius * np.pi / 8
                ix, iy = I - 1, J.copy()
                left, down, centre = J == 0, J == p, I == 0
                ix[left], iy[left] = p - I[left], p
                ix[down], iy[down] = p, p - I[down]
                ix[centre], iy[centre] = p, p
            else:
                hx, hy = xs[cx + 1] - xs[cx], ys[cy + 1] - ys[cy]
                gx, gy = Bs * 2 / hx, Bt * 2 / hy
                W = weights * hx * hy / 4
                ix, iy = cx * p + I, cy * p + J
            ids = ix * ny + iy
            where = (ids[:, None], ids[None, :])
            stiff = (inv_mx * gx.T @ (W[:, None] * gx)
                     + inv_my * gy.T @ (W[:, None] * gy))
            np.add.at(K, where, stiff)
            np.add.at(M, where, B.T @ (W[:, None] * B))
    # remove nodes on the hard wall and unused slots of the corner cell
    GX, GY = np.meshgrid(range(nx), range(ny), indexing="ij")
    fixed = (GY == 0) | ((GX == 0) & (GY >= p)) | ((GX == p - 1) & (GY < p))
    free = np.flatnonzero(~fixed.ravel())
    K, M = K[np.ix_(free, free)], M[np.ix_(free, free)]
    target = np.pi**2 * (inv_mx / a**2 + inv_my / b**2)
    factors = lu_factor(K - target * M)
    v = np.ones(len(free))
    for _ in range(10):
        v = lu_solve(factors, M @ v)
        v /= np.sqrt(v @ M @ v)
    return v @ K @ v


def k2_shift(a, b, radius, inv_mx=1.0, inv_my=1.0, degree=12):
    sharp = np.pi**2 * (inv_mx / a**2 + inv_my / b**2)
    return rounded_k2(a, b, radius, degree, inv_mx, inv_my) - sharp


# ---------- corner response from the conformal map, unit fillet radius ----------
K_map = (gamma(5/4) * gamma(9/8) * gamma(5/8)
         / (gamma(3/4) * gamma(11/8) * gamma(7/8)))
beta = K_map**4 / 20


def corner_map(zeta):
    t = 1 / zeta**2
    return (K_map * mp.sqrt(zeta) * mp.hyp2f1(-3/8, 1/8, 3/4, t)
            / mp.hyp2f1(-1/8, 3/8, 5/4, t))


arc_error = 0.0
for xi in (-0.9, -0.3, 0.4, 0.95):
    z = complex(corner_map(mp.mpc(xi, 1e-10)))
    arc_error = max(arc_error, abs(abs(z - (1 + 1j)) - 1))
    assert 0 < z.real < 1 and 0 < z.imag < 1
assert arc_error < 1e-7
zeta_far = mp.mpc(0, 100)
w_far = corner_map(zeta_far)**2 / K_map**2
far_coefficient = complex((zeta_far - w_far) * w_far)
assert abs(far_coefficient - 1/20) < 1e-4
beta_low = (np.sqrt(2) - 1)**4
assert beta_low < beta < 1


def law_k2(a, b, radius):
    return 4 * np.pi**5 * beta * radius**4 / (a * b)**3


# ---------- tests of the solver, the exponent and the coefficient ----------
circle_error = abs(rounded_k2(2, 2, 1) / jn_zeros(0, 1)[0]**2 - 1)
assert circle_error < 1e-9
square = {r: k2_shift(1, 1, r) for r in (0.05, 0.1, 0.2)}
mesh_change = abs(k2_shift(1, 1, 0.05, degree=10) / square[0.05] - 1)
assert mesh_change < 1e-3
ratio = {r: square[r] / law_k2(1, 1, r) for r in square}
exponent = np.log2(square[0.1] / square[0.05])
extrapolated = (4 * ratio[0.05] - ratio[0.1]) / 3
correction_power = np.log2((1 - ratio[0.2]) / (1 - ratio[0.1]))
assert abs(exponent - 4) < 0.03
assert abs(extrapolated - 1) < 2e-3
assert 1.6 < correction_power < 2.4

# ---------- worked example: round model values of a nanosheet channel ----------
thick, width, mass, r0 = 5.0, 20.0, 0.2, 1.0
free_unit = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
unit = free_unit / mass
E_thick = unit * np.pi**2 / thick**2
E_width = unit * np.pi**2 / width**2
E0 = E_thick + E_width
radii = (0.5, 1.0, 2.0, 2.5)
computed = {r: unit * k2_shift(thick, width, r) for r in radii}
law = {r: unit * law_k2(thick, width, r) for r in radii}
assert abs(computed[0.5] / law[0.5] - 1) < 0.03
assert abs(computed[1.0] / law[1.0] - 1) < 0.10
area_fraction = (4 - np.pi) * r0**2 / (thick * width)
same_thickness_change = computed[r0] / (2 * E_thick / thick)


def removed_integral(density, radius):
    """Integral over the piece between a sharp corner and its fillet."""
    return dblquad(lambda y, x: density(x, y), 0, radius, 0,
                   lambda x: radius - np.sqrt(x * (2 * radius - x)),
                   epsabs=1e-16, epsrel=1e-8)[0]


def hard_density(x, y):
    return (4 / (thick * width) * np.sin(np.pi * x / thick)**2
            * np.sin(np.pi * y / width)**2)


lost_probability = 4 * removed_integral(hard_density, r0)
lost_power = np.log2(removed_integral(hard_density, 0.5)
                     / removed_integral(hard_density, 0.25))
assert abs(lost_power - 6) < 0.1

# ---------- sizes of neglected effects ----------
barrier, insulator = 3.0, 1.5


def finite_well(length):
    """Wave number, decay constant and norm, equal mass in well and barrier."""
    def mismatch(k):
        kappa = np.sqrt(barrier / unit - k * k)
        return k * np.sin(k * length / 2) - kappa * np.cos(k * length / 2)
    k = brentq(mismatch, 1e-9, np.pi / length, xtol=1e-14)
    kappa = np.sqrt(barrier / unit - k * k)
    norm = (length / 2 + np.sin(k * length) / (2 * k)
            + np.cos(k * length / 2)**2 / kappa)
    return k, kappa, norm


kx, kappa_x, norm_x = finite_well(thick)
ky, kappa_y, norm_y = finite_well(width)
E_soft = unit * (kx**2 + ky**2)


def soft_density(x, y):
    return (np.cos(kx * (x - thick / 2))**2 * np.cos(ky * (y - width / 2))**2
            / (norm_x * norm_y))


soft_bound = 4 * barrier * removed_integral(soft_density, r0)
soft_power = np.log2(removed_integral(soft_density, 0.02)
                     / removed_integral(soft_density, 0.01))
assert abs(soft_power - 2) < 0.1

Ex = unit * kx**2
transmission = (16 * Ex / barrier * (1 - Ex / barrier)
                * np.exp(-2 * kappa_x * insulator))
tunnel_width = 2 * unit * kx / thick * transmission

alpha = 0.5                                                   # 1/eV
E_nonparabolic = (np.sqrt(1 + 4 * alpha * E0) - 1) / (2 * alpha)

heavy = 0.9
aniso = {r: free_unit * k2_shift(thick, width, r, 1 / heavy, 1 / mass)
         for r in (0.5, 1.0)}
aniso_power = np.log2(aniso[1.0] / aniso[0.5])
assert abs(aniso_power - 4) < 0.15
E0_aniso = free_unit * np.pi**2 * (1 / heavy / thick**2 + 1 / mass / width**2)

field_MV_cm = 0.1
field = field_MV_cm * 1e8 * 1e-9                              # V/nm
gp, gw = leg.leggauss(60)
xq, wq = thick * (gp + 1) / 2, thick * gw / 2
n = np.arange(1, 16)
modes = np.sqrt(2 / thick) * np.sin(np.pi * np.outer(n, xq) / thick)
H = np.diag(E_thick * n**2.0) + field * (modes * wq * (xq - thick / 2)) @ modes.T
field_shift = eigh(H, eigvals_only=True)[0] - E_thick
thermal = const.k * 300 / const.e

# ---------- output ----------
show("Map constant K/r", K_map, digits=6)
show("Corner response beta", beta, digits=6)
show("Lower bound on beta", beta_low, digits=4)
show("Largest distance of mapped points from arc, r=1", arc_error, digits=2)
show("Circle test, relative error", circle_error, digits=2)
show("Unit square, exponent between r=0.05 and 0.1", exponent, digits=5)
for r in ratio:
    show(f"Unit square, r={r}, computed/law", ratio[r])
show("Same ratio extrapolated to r=0", extrapolated, digits=6)
show("Power of r in the first correction", correction_power, digits=3)
show("Sheet thickness", thick, "nm")
show("Sheet width", width, "nm")
show("Mass", mass, "m_e")
show("Rounding radius of the example", r0, "nm")
show("hbar^2/(2m)", unit, "eV nm^2")
show("Thickness part of ground energy", 1e3 * E_thick, "meV")
show("Width part of ground energy", 1e3 * E_width, "meV")
show("Sharp-corner ground energy", 1e3 * E0, "meV")
show("Sharp-corner ground energy", E0 * const.e, "J", 4)
for r in radii:
    show(f"Shift by law, r={r} nm", 1e3 * law[r], "meV", 4)
    show(f"Shift computed, r={r} nm", 1e3 * computed[r], "meV", 4)
show("Computed shift, r=1 nm", computed[r0] * const.e, "J", 4)
show("Computed shift / ground energy, r=1 nm", computed[r0] / E0, digits=3)
show("Area removed, r=1 nm", 100 * area_fraction, "%", 3)
show("Guess: energy times area fraction", 1e3 * E0 * area_fraction, "meV", 3)
show("Thickness loss with same shift", 1e3 * same_thickness_change, "pm", 3)
show("Sharp-state probability in removed corners", lost_probability, digits=3)
show("Its power of r", lost_power, digits=4)
show("Barrier height, rough", barrier, "eV")
show("Penetration depth", 1 / kappa_x, "nm", 3)
show("Energy change from finite barrier, same mass in barrier", 1e3 * (E_soft - E0), "meV", 3)
show("Soft-wall rounding shift, upper bound", 1e3 * soft_bound, "meV", 3)
show("Soft-wall power of r at r=0.01-0.02 nm", soft_power, digits=3)
show("Insulator thickness, rough", insulator, "nm")
show("Tunnelling level width, same mass in insulator, rough", 1e3 * tunnel_width, "meV", 2)
show("Nonparabolicity, rough", alpha, "1/eV")
show("Energy change from it", 1e3 * (E_nonparabolic - E0), "meV", 3)
show("Heavy mass across thickness, rough", heavy, "m_e")
show("Ground energy with heavy mass", 1e3 * E0_aniso, "meV", 4)
show("Rounding shift with heavy mass, r=1 nm", 1e3 * aniso[1.0], "meV", 3)
show("Its exponent between r=0.5 and 1 nm", aniso_power, digits=4)
show("Field across thickness, rough", field_MV_cm, "MV/cm")
show("Energy change from field", 1e3 * field_shift, "meV", 3)
show("Thermal energy at 300 K", 1e3 * thermal, "meV", 4)
show("First width-subband spacing", 3e3 * E_width, "meV", 4)
print("every check passed")
```

It prints:

```
Map constant K/r: 1.03164
Corner response beta: 0.0566348
Lower bound on beta: 0.02944
Largest distance of mapped points from arc, r=1: 8.6e-11
Circle test, relative error: 7.4e-13
Unit square, exponent between r=0.05 and 0.1: 3.9822
Unit square, r=0.05, computed/law: 0.99583
Unit square, r=0.1, computed/law: 0.98364
Unit square, r=0.2, computed/law: 0.94018
Same ratio extrapolated to r=0: 0.999891
Power of r in the first correction: 1.87
Sheet thickness: 5 nm
Sheet width: 20 nm
Mass: 0.2 m_e
Rounding radius of the example: 1 nm
hbar^2/(2m): 0.1905 eV nm^2
Thickness part of ground energy: 75.206 meV
Width part of ground energy: 4.7004 meV
Sharp-corner ground energy: 79.906 meV
Sharp-corner ground energy: 1.28e-20 J
Shift by law, r=0.5 nm: 0.0008254 meV
Shift computed, r=0.5 nm: 0.0008179 meV
Shift by law, r=1.0 nm: 0.01321 meV
Shift computed, r=1.0 nm: 0.01271 meV
Shift by law, r=2.0 nm: 0.2113 meV
Shift computed, r=2.0 nm: 0.1769 meV
Shift by law, r=2.5 nm: 0.5159 meV
Shift computed, r=2.5 nm: 0.3839 meV
Computed shift, r=1 nm: 2.036e-24 J
Computed shift / ground energy, r=1 nm: 0.000159
Area removed, r=1 nm: 0.858 %
Guess: energy times area fraction: 0.686 meV
Thickness loss with same shift: 0.422 pm
Sharp-state probability in removed corners: 4.45e-07
Its power of r: 5.997
Barrier height, rough: 3 eV
Penetration depth: 0.255 nm
Energy change from finite barrier, same mass in barrier: -13.4 meV
Soft-wall rounding shift, upper bound: 0.0306 meV
Soft-wall power of r at r=0.01-0.02 nm: 2.05
Insulator thickness, rough: 1.5 nm
Tunnelling level width, same mass in insulator, rough: 0.00011 meV
Nonparabolicity, rough: 0.5 1/eV
Energy change from it: -2.96 meV
Heavy mass across thickness, rough: 0.9 m_e
Ground energy with heavy mass: 21.41 meV
Rounding shift with heavy mass, r=1 nm: 0.00755 meV
Its exponent between r=0.5 and 1 nm: 3.96
Field across thickness, rough: 0.1 MV/cm
Energy change from field: -0.36 meV
Thermal energy at 300 K: 25.85 meV
First width-subband spacing: 14.1 meV
every check passed
```
